# Depletion-Width Change from Luminescence Intensity in the Dead-Layer Model: a numerical check

```python
# RESULT UNDER TEST: luminescence from behind a dead layer of width W obeys
#   W1 - W2 = ln(I2/I1) / (alpha + beta),
# so a 20 percent rise with alpha + beta = 1e5 per cm means about 18 nm.
# alpha, beta: absorption coefficients of exciting and emitted light.
# u: band bending / kT; N: donor density; L_D: Debye length.
# Electrostatics is in Gaussian units; optical depths are in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs: rough typical values for n-type GaAs under green light
alpha_cm, beta_cm = 9.0e4, 1.0e4
rise = 1.20
temperature = 300.0
donors = 1.0e17              # per cm3
eps = 12.9
mass_ratio, reduced_ratio = 0.067, 0.06
bending1_eV = 0.80
hole_diffusivity = 8.0       # cm2/s
diffusion_length = 1000.0    # nm
surface_velocity = 1.0e7     # cm/s
power = 1.0e-3               # W/cm2 entering the semiconductor
photon_eV = 2.33
breakdown = 0.5              # MV/cm
radiative_B = 2.0e-10        # cm3/s
refractive_index = 3.6

alpha, beta = alpha_cm * 1e-7, beta_cm * 1e-7   # per nm
K = alpha + beta
shrink = np.log(rise) / K

# Gaussian constants
e_esu = sc.e * sc.c * 10.0
kT_erg = sc.k * temperature * 1e7
kT_eV = sc.k * temperature / sc.e
debye = np.sqrt(eps * kT_erg / (4 * np.pi * e_esu**2 * donors)) * 1e7
debye_SI = np.sqrt(eps * sc.epsilon_0 * sc.k * temperature
                   / (sc.e**2 * donors * 1e6)) * 1e9
assert abs(debye / debye_SI - 1) < 1e-6


def width_nm(bending_eV, thermal=True):
    energy = (bending_eV - (kT_eV if thermal else 0.0)) * sc.e * 1e7
    return 1e7 * np.sqrt(eps * energy / (2 * np.pi * e_esu**2 * donors))


W1 = width_nm(bending1_eV)
W2 = W1 - shrink
bending2_eV = kT_eV * (1 + W2**2 / (2 * debye**2))
assert abs(width_nm(bending2_eV) - W2) < 1e-5
bias = bending1_eV - bending2_eV


# Test 1: find the shrinkage from the depth integral itself
def sharp_signal(width):
    return quad(lambda x: alpha * np.exp(-alpha * x) * np.exp(-beta * x),
                width, width + 3000.0, epsabs=1e-13, epsrel=1e-11,
                limit=200)[0]


signal1 = sharp_signal(W1)
shrink_search = brentq(lambda d: sharp_signal(W1 - d) / signal1 - rise,
                       0.0, 60.0)
assert abs(shrink_search - shrink) < 1e-5

# Test 2: nonlinear Poisson profile plus hole drift, diffusion, recombination
x = np.concatenate([np.arange(0.0, 300.0, 0.25),
                    np.geomspace(300.0, 12000.0, 1200)])
step = np.diff(x)
faces = np.concatenate([[x[0]], 0.5 * (x[1:] + x[:-1]), [x[-1]]])
cell = np.diff(faces)


def log_slope(u):
    # first integral of Poisson's equation, divided by u, series at small u
    big = np.maximum(u, 1e-3)
    full = np.sqrt(2 * (big + np.expm1(-big))) / big
    return np.where(u > 1e-3, full, 1 - u / 6)


def profile(bending_eV):
    sol = solve_ivp(lambda t, v: -log_slope(np.exp(v)) / debye,
                    (x[0], x[-1]), [np.log(bending_eV / kT_eV)],
                    t_eval=x, rtol=1e-9, atol=1e-10)
    assert sol.success
    return np.exp(sol.y[0])


def bernoulli(z):
    safe = np.where(np.abs(z) < 1e-6, 1.0, z)
    return np.where(np.abs(z) < 1e-6, 1 - z / 2, safe / np.expm1(safe))


def full_signal(u, length, velocity):
    # time unit is the hole lifetime, so diffusivity is length squared
    lifetime_s = (length * 1e-7)**2 / hole_diffusivity
    v = velocity * lifetime_s * 1e7
    du = np.diff(u)
    out = length**2 / step * bernoulli(-du)
    back = length**2 / step * bernoulli(du)
    electrons = np.exp(-u)
    diagonal = cell * electrons
    diagonal[:-1] += out
    diagonal[1:] += back
    diagonal[0] += v
    matrix = np.zeros((3, x.size))
    matrix[0, 1:] = -back
    matrix[1] = diagonal
    matrix[2, :-1] = -out
    source = np.exp(-alpha * faces[:-1]) - np.exp(-alpha * faces[1:])
    holes = solve_banded((1, 1), matrix, source)
    return np.sum(cell * electrons * holes * np.exp(-beta * x))


u1, u2 = profile(bending1_eV), profile(bending2_eV)
full_ratios = []
for length, velocity in [(diffusion_length, surface_velocity),
                         (300.0, surface_velocity),
                         (diffusion_length, 1.0e5)]:
    ratio = (full_signal(u2, length, velocity)
             / full_signal(u1, length, velocity))
    full_ratios.append(ratio)
    assert abs(np.log(ratio) / K - shrink) < 0.05   # nm, grid error

# Nearly flat bands: the surface is no longer far from the layer edge
flat1 = kT_eV * (1 + 25.0**2 / (2 * debye**2))
flat2 = kT_eV * (1 + (25.0 - shrink)**2 / (2 * debye**2))
flat_ratio = (full_signal(profile(flat2), diffusion_length, surface_velocity)
              / full_signal(profile(flat1), diffusion_length,
                            surface_velocity))

# Electron current over the barrier: velocity integral and Richardson form
mass = mass_ratio * sc.m_e
Nc = 2 * (2 * np.pi * mass * sc.k * temperature / sc.h**2)**1.5 * 1e-6
barrier_eV = bending1_eV + kT_eV * np.log(Nc / donors)
s0 = np.sqrt(2 * bending1_eV / kT_eV)
flux = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi),
            s0, s0 + 6, epsabs=0, epsrel=1e-9)[0]
J0 = sc.e * donors * np.sqrt(sc.k * temperature / mass) * 100 * flux
richardson = 4 * np.pi * sc.e * mass * sc.k**2 / sc.h**3 * 1e-4
J0_formula = richardson * temperature**2 * np.exp(-barrier_eV / kT_eV)
assert abs(J0 / J0_formula - 1) < 1e-5
J_photo = power / photon_eV
photovoltage = kT_eV * np.log(1 + J_photo / J0)
J_forward = J0 * np.expm1(bias / kT_eV)

# Sizes of other neglected effects
field = 2 * (bending1_eV - kT_eV) / (W1 * 1e-7)     # V/cm
electro_optic = ((sc.e * field * 100 * sc.hbar)**2
                 / (2 * reduced_ratio * sc.m_e))**(1 / 3) / sc.e
tunnel_erg = (e_esu * sc.hbar * 1e7 / 2
              * np.sqrt(4 * np.pi * donors / (mass * 1e3 * eps)))
tunnel_eV = tunnel_erg * 1e-7 / sc.e
lifetime = (diffusion_length * 1e-7)**2 / hole_diffusivity
hole_scale = J_photo / sc.e * lifetime / (diffusion_length * 1e-7)
path_factor = 1 / np.sqrt(1 - 1 / refractive_index**2)
shrink_oblique = np.log(rise) / (alpha + beta * path_factor)
bias_cold = bending1_eV * (1 - (1 - shrink / width_nm(bending1_eV, False))**2)

print(f"alpha, beta, sum: {alpha_cm:.1e}, {beta_cm:.1e}, {K*1e7:.1e} per cm")
print(f"Intensity ratio and its logarithm: {rise:.2f}, {np.log(rise):.5f}")
print(f"Shrinkage, formula: {shrink:.3f} nm = {shrink*1e-7:.4e} cm")
print(f"Shrinkage, root search on depth integral: {shrink_search:.3f} nm")
print(f"Linear estimate: {(rise-1)/K:.2f} nm")
print(f"Growth for a 20 percent fall: {-np.log(0.8)/K:.2f} nm")
print(f"Temperature, kT: {temperature:.0f} K, {kT_eV*1e3:.2f} meV")
print(f"Donors, dielectric constant: {donors:.1e} per cm3, {eps:.1f}")
print(f"Debye length: {debye:.2f} nm")
print(f"Bending before, after: {bending1_eV:.3f}, {bending2_eV:.3f} eV")
print(f"Width before, after: {W1:.2f}, {W2:.2f} nm")
print(f"Forward bias needed: {bias:.3f} V")
print(f"Forward bias without thermal edge term: {bias_cold:.3f} V")
print(f"Change of areal donor charge: {donors*shrink*1e-7:.2e} e per cm2")
print(f"Hole diffusivity, lifetime: {hole_diffusivity:.1f} cm2/s, "
      f"{lifetime*1e9:.2f} ns")
print(f"Full ratio, L=1000 nm, v=1e7 cm/s: {full_ratios[0]:.5f}")
print(f"Full ratio, L=300 nm, v=1e7 cm/s: {full_ratios[1]:.5f}")
print(f"Full ratio, L=1000 nm, v=1e5 cm/s: {full_ratios[2]:.5f}")
print(f"Near-flat bending before, after: {flat1:.4f}, {flat2:.4f} eV")
print(f"Near-flat full ratio, fast surface loss (law would say 1.20): {flat_ratio:.4f}")
print(f"Entering power, photon energy: {power*1e3:.1f} mW/cm2, "
      f"{photon_eV:.2f} eV")
print(f"Largest photocurrent density: {J_photo:.2e} A/cm2")
print(f"Barrier height from Fermi level: {barrier_eV:.3f} eV")
print(f"Thermionic saturation current density: {J0:.2e} A/cm2")
print(f"Floating-contact photovoltage, thermionic only: {photovoltage:.3f} V")
print(f"Forward thermionic current density at the bias: {J_forward:.2e} A/cm2")
print(f"Width error per 1 percent prefactor drift: {np.log(1.01)/K:.2f} nm")
print(f"Surface field, rough breakdown field: {field*1e-6:.3f}, "
      f"{breakdown:.1f} MV/cm")
print(f"Electro-optic energy at surface field: {electro_optic*1e3:.1f} meV")
print(f"Shrinkage if beta in layer is zero: {np.log(rise)/alpha:.2f} nm")
print(f"Shrinkage if beta in layer doubles: "
      f"{np.log(rise)/(alpha+2*beta):.2f} nm")
print(f"Tunnelling energy E00: {tunnel_eV*1e3:.2f} meV")
print(f"Donor density / band density of states: {donors/Nc:.3f}")
print(f"Upper bound on hole density behind the layer: {hole_scale:.2e} per cm3")
print(f"Radiative fraction (recycling scale): "
      f"{radiative_B*donors*lifetime:.3f}")
print(f"Shrinkage with most oblique escape: {shrink_oblique:.2f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
alpha, beta, sum: 9.0e+04, 1.0e+04, 1.0e+05 per cm
Intensity ratio and its logarithm: 1.20, 0.18232
Shrinkage, formula: 18.232 nm = 1.8232e-06 cm
Shrinkage, root search on depth integral: 18.232 nm
Linear estimate: 20.00 nm
Growth for a 20 percent fall: 22.31 nm
Temperature, kT: 300 K, 25.85 meV
Donors, dielectric constant: 1.0e+17 per cm3, 12.9
Debye length: 13.58 nm
Bending before, after: 0.800, 0.555 eV
Width before, after: 105.06, 86.83 nm
Forward bias needed: 0.245 V
Forward bias without thermal edge term: 0.250 V
Change of areal donor charge: 1.82e+11 e per cm2
Hole diffusivity, lifetime: 8.0 cm2/s, 1.25 ns
Full ratio, L=1000 nm, v=1e7 cm/s: 1.20000
Full ratio, L=300 nm, v=1e7 cm/s: 1.20000
Full ratio, L=1000 nm, v=1e5 cm/s: 1.20000
Near-flat bending before, after: 0.0697, 0.0291 eV
Near-flat full ratio, fast surface loss (law would say 1.20): 1.1535
Entering power, photon energy: 1.0 mW/cm2, 2.33 eV
Largest photocurrent density: 4.29e-04 A/cm2
Barrier height from Fermi level: 0.838 eV
Thermionic saturation current density: 6.05e-09 A/cm2
Floating-contact photovoltage, thermionic only: 0.289 V
Forward thermionic current density at the bias: 8.02e-05 A/cm2
Width error per 1 percent prefactor drift: 1.00 nm
Surface field, rough breakdown field: 0.147, 0.5 MV/cm
Electro-optic energy at surface field: 51.7 meV
Shrinkage if beta in layer is zero: 20.26 nm
Shrinkage if beta in layer doubles: 16.57 nm
Tunnelling energy E00: 6.32 meV
Donor density / band density of states: 0.230
Upper bound on hole density behind the layer: 3.35e+10 per cm3
Radiative fraction (recycling scale): 0.025
Shrinkage with most oblique escape: 18.16 nm
ALL CHECKS PASSED
```
